# Reading a Channel's Degeneracy from Its Shubnikov-de Haas Frequency: test program

```python
# Result under test: a two-dimensional electron gas of density n, with g equal
# copies (spin x valley) of one Fermi contour, has a Shubnikov-de Haas
# frequency F = h n / (g e) in 1/B, hence g = h n / (e F).
# B: magnetic field; m_l, m_t: longitudinal and transverse silicon masses in
# units of the free mass; energies in meV unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ndtr, ai_zeros

h, hbar, e, m0, kB = sc.h, sc.hbar, sc.e, sc.m_e, sc.k
MEV = 1e-3 * e
MU_B = sc.physical_constants["Bohr magneton"][0] / MEV   # meV per tesla

# Inputs: the two data, then rough typical silicon parameters
n_cm2, F_data = 4.0e12, 41.4
m_l, m_t, eps_r = 0.916, 0.19, 11.7
mobility_cm2, temperature = 3000.0, 2.0
valley_split, g_factor, B_ref = 0.5, 2.0, 5.0
n_dep_cm2, n_dep_low_cm2 = 1.2e12, 1.0e11
n = n_cm2 * 1e4


def frequency(density, g):
    return h * density / (g * e)


def fermi_energy(density, g, mass):
    return 2 * np.pi * hbar**2 * density / (g * mass * m0) / MEV


g_found = h * n / (e * F_data)
g_int = int(round(g_found))
assert g_int == 4 and abs(g_found - 4) < 0.02


# Test: states in the lowest Landau level of a lattice equal its flux quanta
def lowest_level_count(nx, ny):
    H = np.zeros((nx * ny, nx * ny), complex)
    for x in range(nx):
        for y in range(ny):
            a = x * ny + y
            b = ((x + 1) % nx) * ny + y
            c = x * ny + (y + 1) % ny
            H[a, b] -= 1
            H[b, a] -= 1
            phase = np.exp(2j * np.pi * x / nx)
            H[a, c] -= phase
            H[c, a] -= np.conj(phase)
    levels = np.linalg.eigvalsh(H)
    return int(np.argmax(np.diff(levels[:int(1.5 * ny)]))) + 1


lattice_counts = [lowest_level_count(12, ny) for ny in (12, 18)]
assert lattice_counts == [12, 18]   # flux 1/12 per cell, 12*ny cells


# Test: fill Gaussian-broadened Landau levels at fixed density, read frequency
def simulate(valley_offsets, mass=m_t, width=0.8, gs=g_factor):
    g = 2 * len(valley_offsets)
    ef = fermi_energy(n, g, mass)
    inv_B = np.linspace(1 / 8, 1 / 3, 400)
    k = np.arange(120)
    dos, mu_all = [], []
    for B in 1 / inv_B:
        hw = hbar * e * B / (mass * m0) / MEV
        E = np.concatenate([hw * (k + 0.5) + s * gs * MU_B * B / 2 + v
                            for s in (-1, 1) for v in valley_offsets])
        per_level = e * B / h
        mu = brentq(lambda u: per_level * ndtr((u - E) / width).sum() / n - 1,
                    -10.0, 2.5 * ef)
        mu_all.append(mu)
        dos.append(per_level * np.exp(-((mu - E) / width)**2 / 2).sum()
                   / (width * np.sqrt(2 * np.pi)) * ef / n)
    dos = np.array(dos)
    smooth = np.polyval(np.polyfit(inv_B, dos, 2), inv_B)
    signal = (dos - smooth) * np.hanning(len(inv_B))
    f = np.arange(12, 130, 0.05)
    power = np.abs(np.exp(-2j * np.pi * np.outer(f, inv_B)) @ signal)
    return f[np.argmax(power)], np.mean(mu_all)


half_v = valley_split / 2
F_sim = {}
for g, offsets in ((2, [0.0]), (4, [-half_v, half_v]), (8, [0.0] * 4)):
    F_sim[g], mean_mu = simulate(offsets)
    # 3 percent: only a few periods fit in the field window
    assert abs(F_sim[g] / frequency(n, g) - 1) < 0.03
    assert abs(mean_mu / fermi_energy(n, g, m_t) - 1) < 0.03
F_heavy, _ = simulate([0.0, 0.0], mass=0.30, width=0.8 * m_t / 0.30)
assert abs(F_heavy / frequency(n, 4) - 1) < 0.03   # mass drops out
# Spin splitting equal to half the Landau spacing removes the fundamental
F_split, _ = simulate([0.0, 0.0], width=0.4, gs=1 / m_t)
assert abs(F_split / (2 * frequency(n, 4)) - 1) < 0.03


# Valleys of largest mass along the surface normal form the lowest subband
def lowest_valleys(direction):
    u = np.array(direction, float)
    u /= np.linalg.norm(u)
    normal_masses = []
    for axis in range(3):
        inverse = np.full(3, 1 / m_t)
        inverse[axis] = 1 / m_l
        normal_masses += [1 / np.sum(u**2 * inverse)] * 2
    return int(np.sum(np.isclose(normal_masses, max(normal_masses))))


valleys = {s: lowest_valleys(d) for s, d in
           (("100", (1, 0, 0)), ("110", (1, 1, 0)), ("111", (1, 1, 1)))}
assert 2 * valleys["100"] == g_int

# Hartree subbands: lengths in nm, energies in eV inside this part
dz = 0.05
z = dz * np.arange(1, 800)
kin = hbar**2 / (2 * m0) / e * 1e18
coulomb = e / (sc.epsilon_0 * eps_r) * 1e9


def bound_states(V, mass):
    t = kin / mass / dz**2
    return eigh_tridiagonal(V + 2 * t, np.full(len(z) - 1, -t),
                            select="i", select_range=(0, 1))


def subbands(sheet_cm2, depletion_cm2):
    ns, nd = sheet_cm2 * 1e-14, depletion_cm2 * 1e-14
    V = coulomb * (nd + ns / 2) * z
    for _ in range(400):
        E, psi = bound_states(V, m_l)
        p = psi[:, 0]**2
        remaining = 1 - np.cumsum(p) + p / 2
        field = coulomb * (nd + ns * remaining)
        V_new = dz * (np.cumsum(field) - field / 2 + field[0] / 2)
        change = np.max(np.abs(V_new - V))
        V = V + 0.3 * (V_new - V)
        if change < 1e-7:
            break
    assert change < 1e-7
    E, psi = bound_states(V, m_l)
    E_light = bound_states(V, m_t)[0]
    mean_z = np.sum(z * psi[:, 0]**2)
    return 1e3 * (E[1] - E[0]), 1e3 * (E_light[0] - E[0]), mean_z


slope = coulomb * n_dep_cm2 * 1e-14
for mass in (m_l, m_t):
    airy = -ai_zeros(2)[0] * (kin / mass * slope**2)**(1 / 3)
    assert np.allclose(bound_states(slope * z, mass)[0], airy, rtol=3e-3)
gap_1, gap_light, mean_z = subbands(n_cm2, n_dep_cm2)
low_1, low_light, low_z = subbands(n_cm2, n_dep_low_cm2)
E_F = fermi_energy(n, g_int, m_t)
assert min(gap_1, gap_light) > E_F     # one subband occupied, lowest = m_l
assert low_1 < gap_1 and low_light < gap_light


# Two carrier groups: low-field Hall density from the inverted tensor
def hall_density(densities, mobilities, B):
    sigma = np.zeros((2, 2))
    for ni, mi in zip(densities, mobilities):
        sigma += ni * e * mi / (1 + (mi * B)**2) * np.array(
            [[1, -mi * B], [mi * B, 1]])
    return B / (e * abs(np.linalg.inv(sigma)[0, 1]))


mobility = mobility_cm2 * 1e-4
pair_n, pair_mu = np.array([0.9, 0.1]) * n, np.array([1, 1 / 3]) * mobility
n_hall_pair = (pair_n @ pair_mu)**2 / (pair_n @ pair_mu**2)
assert np.isclose(hall_density(pair_n, pair_mu, 1e-3), n_hall_pair, rtol=1e-5)
assert np.isclose(hall_density([n], [mobility], 5.0), n, rtol=1e-10)
F_pair = frequency(pair_n[0], 4)
g_pair = h * n_hall_pair / (e * F_pair)

# Damping factors at the reference field, tested by quadrature
hw = hbar * e * B_ref / (m_t * m0) / MEV
kT = kB * temperature / MEV
X = 2 * np.pi**2 * kT / hw
thermal = X / np.sinh(X)
thermal_q = quad(lambda s: np.cos(2 * np.pi * s * kT / hw)
                 / (4 * np.cosh(s / 2)**2), -40, 40, limit=200)[0]
assert abs(thermal - thermal_q) < 1e-7
tau = m_t * m0 * mobility / e
gamma = hbar / (2 * tau) / MEV
dingle = np.exp(-np.pi / (mobility * B_ref))
dingle_q = 2 * quad(lambda s: gamma / np.pi / (s**2 + gamma**2), 0, np.inf,
                    weight="cos", wvar=2 * np.pi / hw)[0]
assert abs(dingle - dingle_q) < 1e-5

print(f"Hall density: {n_cm2:.2e} cm^-2")
print(f"Measured frequency F: {F_data:.1f} T")
print(f"Flux quantum h/e: {h / e:.4e} T m^2")
print(f"h n/e (frequency for g = 1): {h * n / e:.2f} T")
print(f"Degeneracy g = h n/(e F): {g_found:.3f}, nearest integer {g_int}")
print(f"Density from F with g = 4: {4 * e * F_data / h * 1e-4:.3e} cm^-2")
print(f"Period in 1/B: {1 / F_data:.5f} 1/T")
for g in (2, 4, 6, 8, 12):
    print(f"Predicted F for g = {g}: {frequency(n, g):.2f} T")
print(f"Lattice states in lowest level (12, 18 quanta): {lattice_counts}")
for g in F_sim:
    print(f"Simulated F for g = {g}: {F_sim[g]:.2f} T")
print(f"Simulated F, g = 4, mass 0.30: {F_heavy:.2f} T")
print(f"Simulated F, spin splitting half of spacing: {F_split:.2f} T")
for s in valleys:
    print(f"({s}) Si: lowest valleys {valleys[s]}, g = {2 * valleys[s]}")
print(f"Masses m_l, m_t: {m_l}, {m_t} m0; permittivity {eps_r}")
kF = np.sqrt(4 * np.pi * n / g_int)
print(f"Fermi wave number: {kF * 1e-9:.4f} 1/nm")
print(f"Fermi contour area: {np.pi * kF**2 * 1e-18:.4f} 1/nm^2")
print(f"Fermi energy: {E_F:.2f} meV")
print(f"Depletion charge: {n_dep_cm2:.1e} cm^-2")
print(f"  gap to second m_l subband: {gap_1:.1f} meV")
print(f"  gap to first m_t subband: {gap_light:.1f} meV")
print(f"  mean depth of electrons: {mean_z:.2f} nm")
print(f"Low depletion charge: {n_dep_low_cm2:.1e} cm^-2")
print(f"  gap to second m_l subband: {low_1:.1f} meV")
print(f"  gap to first m_t subband: {low_light:.1f} meV")
print(f"  mean depth of electrons: {low_z:.2f} nm")
print(f"Reference field: {B_ref:.1f} T; temperature: {temperature:.1f} K")
print(f"Filling factor h n/(e B): {h * n / (e * B_ref):.2f}")
print(f"Landau spacing: {hw:.2f} meV; thermal energy {kT:.3f} meV")
print(f"Spin splitting (g-factor 2): {g_factor * MU_B * B_ref:.2f} meV")
print(f"Valley splitting (rough input): {valley_split:.2f} meV")
print(f"Mobility: {mobility_cm2:.0f} cm2/Vs; mu B = {mobility * B_ref:.2f}")
print(f"Collision half-width hbar/(2 tau): {gamma:.2f} meV")
print(f"Thermal damping factor: {thermal:.3f}")
print(f"Collision damping factor: {dingle:.3f}")
print(f"Two groups: densities {pair_n[0]*1e-4:.1e}, {pair_n[1]*1e-4:.1e} cm^-2")
print(f"  mobilities {pair_mu[0]*1e4:.0f}, {pair_mu[1]*1e4:.0f} cm2/Vs")
print(f"  Hall density {n_hall_pair * 1e-4:.3e} cm^-2")
print(f"  main frequency {F_pair:.2f} T; apparent g {g_pair:.2f}")
print("done: every assertion held")
```

It prints:

```
Hall density: 4.00e+12 cm^-2
Measured frequency F: 41.4 T
Flux quantum h/e: 4.1357e-15 T m^2
h n/e (frequency for g = 1): 165.43 T
Degeneracy g = h n/(e F): 3.996, nearest integer 4
Density from F with g = 4: 4.004e+12 cm^-2
Period in 1/B: 0.02415 1/T
Predicted F for g = 2: 82.71 T
Predicted F for g = 4: 41.36 T
Predicted F for g = 6: 27.57 T
Predicted F for g = 8: 20.68 T
Predicted F for g = 12: 13.79 T
Lattice states in lowest level (12, 18 quanta): [12, 18]
Simulated F for g = 2: 82.70 T
Simulated F for g = 4: 41.35 T
Simulated F for g = 8: 20.65 T
Simulated F, g = 4, mass 0.30: 41.35 T
Simulated F, spin splitting half of spacing: 82.70 T
(100) Si: lowest valleys 2, g = 4
(110) Si: lowest valleys 4, g = 8
(111) Si: lowest valleys 6, g = 12
Masses m_l, m_t: 0.916, 0.19 m0; permittivity 11.7
Fermi wave number: 0.3545 1/nm
Fermi contour area: 0.3948 1/nm^2
Fermi energy: 25.20 meV
Depletion charge: 1.2e+12 cm^-2
  gap to second m_l subband: 54.9 meV
  gap to first m_t subband: 54.0 meV
  mean depth of electrons: 1.57 nm
Low depletion charge: 1.0e+11 cm^-2
  gap to second m_l subband: 22.8 meV
  gap to first m_t subband: 24.2 meV
  mean depth of electrons: 1.92 nm
Reference field: 5.0 T; temperature: 2.0 K
Filling factor h n/(e B): 33.09
Landau spacing: 3.05 meV; thermal energy 0.172 meV
Spin splitting (g-factor 2): 0.58 meV
Valley splitting (rough input): 0.50 meV
Mobility: 3000 cm2/Vs; mu B = 1.50
Collision half-width hbar/(2 tau): 1.02 meV
Thermal damping factor: 0.819
Collision damping factor: 0.123
Two groups: densities 3.6e+12, 4.0e+11 cm^-2
  mobilities 3000, 1000 cm2/Vs
  Hall density 3.824e+12 cm^-2
  main frequency 37.22 T; apparent g 4.25
done: every assertion held
```
